**Hall sign in a film with electrons and holes**

The program tests the weak-field result \(R_H=(p\mu_h^2-n\mu_e^2)/[e(p\mu_h+n\mu_e)^2]\), where \(p,n\) are the hole and electron densities, \(\mu_h,\mu_e\) their mobilities and \(e\) the elementary charge. It asserts that this sign rule and the general-field formula agree with numerical inversion of force-balance matrices for random densities and mobilities. It also asserts the Hall factors against energy integrals, the anisotropy factor against a sum over three orientations, and the carrier densities against Fermi–Dirac integrals with numerical neutrality. For the model film at 550 K the output shows 4.14 holes per electron and yet \(R_H=-117\) cm³/C. The sign turns positive on cooling below about 500 K, although holes are the majority throughout. With the sizes chosen here (a hole Hall factor of 1.93, an electron mass ratio of 0.2 at fixed drift mobility, and 0.1 eV of hole accumulation at both faces), adverse scattering, anisotropy and surface accumulation each leave the sign negative, but together they reverse it. Stronger anisotropy or accumulation can reverse it alone, as does a gap larger by 0.1 eV.

## Verification by program

```python
"""Sign of the Hall coefficient in a film with both holes and electrons.

Result under test (weak field B along z, current along x, zero J_y):
    R_H = (p*mu_h**2 - n*mu_e**2) / (e*(p*mu_h + n*mu_e)**2)
so R_H can be negative while holes are the majority (p > n).
p, n: hole and electron densities; mu_h, mu_e: drift mobilities;
R_H = E_y/(J_x*B). The sign ratio is S = n*mu_e**2/(p*mu_h**2).
All internal quantities are SI, except band energies, which are in eV.
Model parameters are round values, not a fit to a measured film.
"""
import numpy as np
from scipy.constants import e, hbar, k, m_e, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

CM3 = 1e6       # one cm^-3 in m^-3
CM2 = 1e-4      # one cm^2/Vs in m^2/Vs

gap = 0.7
mass_e, mass_h = 0.4 * m_e, 1.0 * m_e
mu_e, mu_h = 80 * CM2, 20 * CM2
acceptors = 3e16 * CM3
temp = 550.0
thickness, width = 300e-9, 1e-3
current, field = 10e-6, 1.0
permittivity = 15 * epsilon_0
surface_bending = 0.1
lifetime = 1e-9
acceptor_depth = 0.1


def carrier_tensor(density, charge, mobilities, B):
    """Conductivity tensor from force balance of one carrier type."""
    friction = np.diag(e / np.asarray(mobilities, dtype=float))
    cross_B = np.array([[0, B, 0], [-B, 0, 0], [0, 0, 0]], dtype=float)
    return density * charge**2 * np.linalg.inv(friction - charge * cross_B)


def hall_from_tensor(sigma, B):
    """Hall coefficient E_y/(J_x*B) for no transverse current."""
    return np.linalg.solve(sigma, np.array([1.0, 0.0, 0.0]))[1] / B


def hall_numeric(p, n, mh, me, B):
    sigma = (carrier_tensor(p, e, [mh] * 3, B)
             + carrier_tensor(n, -e, [me] * 3, B))
    return hall_from_tensor(sigma, B)


def hall_formula(p, n, mh, me, B=0.0):
    top = p * mh**2 - n * me**2 + (p - n) * (mh * me * B)**2
    bottom = (p * mh + n * me)**2 + ((p - n) * mh * me * B)**2
    return top / (e * bottom)


def intrinsic_density(T, Eg):
    Nc = 2 * (mass_e * k * T / (2 * np.pi * hbar**2))**1.5
    Nv = 2 * (mass_h * k * T / (2 * np.pi * hbar**2))**1.5
    return np.sqrt(Nc * Nv) * np.exp(-Eg * e / (2 * k * T))


def densities(T, Eg=gap):
    ni = intrinsic_density(T, Eg)
    p = acceptors / 2 + np.sqrt(acceptors**2 / 4 + ni**2)
    return p, ni**2 / p


def band_density(mass, eta, T):
    """Fermi-Dirac density from the parabolic density of states."""
    integral = quad(lambda t: 2 * t**2 / (np.exp(t**2) + np.exp(eta)),
                    0, 7, epsabs=1e-12, epsrel=1e-10)[0]
    return ((2 * mass * k * T)**1.5 / (2 * np.pi**2 * hbar**3)
            * np.exp(eta) * integral)


def fermi_dirac_densities(T):
    kt = k * T / e

    def pair(level):
        return (band_density(mass_h, -level / kt, T),
                band_density(mass_e, (level - gap) / kt, T))

    def imbalance(level):
        p, n = pair(level)
        return (p - n) / acceptors - 1
    return pair(brentq(imbalance, 0.0, gap, xtol=1e-13))


def sign_ratio(p, n):
    return n * mu_e**2 / (p * mu_h**2)


def crossover(Eg):
    b = mu_e / mu_h
    target = acceptors * b / (b**2 - 1)
    return brentq(lambda T: np.log(intrinsic_density(T, Eg) / target),
                  200, 1000)


# General-field formula and weak-field sign against matrix inversion.
rng = np.random.default_rng(4)
for _ in range(300):
    p_t, n_t = 10**rng.uniform(21, 24, 2)
    mh_t, me_t = 10**rng.uniform(-3.5, -1, 2)
    B_t = 10**rng.uniform(-1, 2)
    numeric = hall_numeric(p_t, n_t, mh_t, me_t, B_t)
    scale = 1 / (e * min(p_t, n_t))
    assert abs(numeric - hall_formula(p_t, n_t, mh_t, me_t, B_t)) < 1e-9 * scale
    balance = n_t * me_t**2 / (p_t * mh_t**2)
    if abs(np.log(balance)) > 0.05:
        weak = hall_numeric(p_t, n_t, mh_t, me_t, 1e-3)
        assert (weak < 0) == (balance > 1)
    if me_t > mh_t and n_t >= p_t:
        assert numeric < 0

# Densities of the example, with independent Fermi-Dirac neutrality.
p, n = densities(temp)
p_fd, n_fd = fermi_dirac_densities(temp)
degeneracy_error = max(abs(p_fd / p - 1), abs(n_fd / n - 1))
assert degeneracy_error < 2e-3
for T in (300, 400, 450, 550):
    pT, nT = fermi_dirac_densities(T)
    assert pT > nT
    assert np.allclose((pT, nT), densities(T), rtol=3e-3, atol=0)

R = hall_formula(p, n, mu_h, mu_e)
assert p > n and R < 0
assert abs(hall_numeric(p_fd, n_fd, mu_h, mu_e, field) / R - 1) < 5e-3
S = sign_ratio(p, n)

# Temperature and magnetic field at which the sign changes.
T_cross = crossover(gap)


def numeric_hall_at_temperature(T):
    pT, nT = fermi_dirac_densities(T)
    return hall_numeric(pT, nT, mu_h, mu_e, 0.01)


T_numeric = brentq(numeric_hall_at_temperature, 420, 600, xtol=1e-4)
assert abs(T_numeric - T_cross) < 0.3
B_reverse = np.sqrt((n * mu_e**2 - p * mu_h**2) / (p - n)) / (mu_e * mu_h)
B_numeric = brentq(lambda B: hall_numeric(p, n, mu_h, mu_e, B), 10, 2000)
assert abs(B_numeric / B_reverse - 1) < 1e-7


# Energy-dependent scattering: finite-field energy integrals.
def hall_factor(s):
    return gamma(2.5 + 2 * s) * gamma(2.5) / gamma(2.5 + s)**2


def energy_averaged_conductivities(density, mobility, s, B):
    mean = gamma(2.5 + s) / gamma(2.5)

    def average(function):
        return quad(lambda x: x**1.5 * np.exp(-x) * function(x),
                    0, 60, epsabs=1e-12, epsrel=1e-10,
                    limit=200)[0] / gamma(2.5)

    def local(x):
        return mobility * x**s / mean
    xx = average(lambda x: local(x) / (1 + (local(x) * B)**2))
    yx = average(lambda x: local(x)**2 / (1 + (local(x) * B)**2))
    return e * density * xx, e * density * B * yx


r_phonon, r_impurity = hall_factor(-0.5), hall_factor(1.5)
for s_h, s_e in ((1.5, -0.5), (-0.5, 1.5), (1.5, 0.0)):
    B_small = 0.01
    h_xx, h_yx = energy_averaged_conductivities(p, mu_h, s_h, B_small)
    e_xx, e_yx = energy_averaged_conductivities(n, mu_e, s_e, B_small)
    sxx, syx = h_xx + e_xx, h_yx - e_yx
    integrated = syx / (sxx**2 + syx**2) / B_small
    predicted = ((hall_factor(s_h) * p * mu_h**2
                  - hall_factor(s_e) * n * mu_e**2)
                 / (e * (p * mu_h + n * mu_e)**2))
    assert abs(integrated - predicted) < 1e-4 * abs(R)


# Mass anisotropy: equal populations of three perpendicular orientations.
def anisotropy_factor(K):
    return 3 * K * (K + 2) / (2 * K + 1)**2


for K in (0.2, 5.0):
    B_small = 0.01
    total = np.zeros((3, 3))
    for axis in range(3):
        mobilities = np.full(3, mu_e)
        mobilities[axis] /= K
        total += carrier_tensor(n / 3, e, mobilities, B_small)
    factor = hall_from_tensor(total, B_small) * e * n
    assert abs(factor / anisotropy_factor(K) - 1) < 1e-5

# Hole accumulation at both faces from nonlinear screening.
u_surface = surface_bending * e / (k * temp)


def potential_slope(u):
    energy = p * np.expm1(u) + n * np.expm1(-u) - (p - n) * u
    return np.sqrt(2 * e**2 * energy / (permittivity * k * temp))


extra_p = quad(lambda u: p * np.expm1(u) / potential_slope(u),
               1e-4, u_surface)[0]
extra_n = quad(lambda u: n * np.expm1(-u) / potential_slope(u),
               1e-4, u_surface)[0]
surface_charge = permittivity * k * temp / e * potential_slope(u_surface)
assert abs(e * (extra_p - extra_n) / surface_charge - 1) < 1e-3
S_surface = sign_ratio(p * thickness + 2 * extra_p,
                       n * thickness + 2 * extra_n)
debye = np.sqrt(permittivity * k * temp / (e**2 * (p + n)))
assert thickness > 6 * debye

# Other size estimates and measured quantities.
sigma = e * (p * mu_h + n * mu_e)
drive = current / (width * thickness) / sigma
hall_voltage = R * current * field / thickness
transverse_h = carrier_tensor(p, e, [mu_h] * 3, field)[1, 0] * drive
transverse_e = carrier_tensor(n, -e, [mu_e] * 3, field)[1, 0] * drive
assert transverse_h < 0 < transverse_e
diffusion = (k * temp / e) * (n + p) / (n / mu_h + p / mu_e)
pair_length = np.sqrt(diffusion * lifetime)
drift_ratio = mu_e * drive / np.sqrt(3 * k * temp / mass_e)
broad_h = hbar * e / (mass_h * mu_h) / (k * temp)
broad_e = hbar * e / (mass_e * mu_e) / (k * temp)


def neutral_acceptor_bound(T):
    Nv = 2 * (mass_h * k * T / (2 * np.pi * hbar**2))**1.5
    x = 4 * densities(T)[0] / Nv * np.exp(acceptor_depth * e / (k * T))
    return x / (1 + x)


S_scatter = S / r_impurity
S_aniso = S * anisotropy_factor(0.2)
S_combined = S_scatter * anisotropy_factor(0.2) * S_surface / S

print(f"Gap: {gap:.2f} eV; temperature: {temp:.0f} K")
print(f"Electron, hole mass: {mass_e/m_e:.2f}, {mass_h/m_e:.2f} m_e")
print(f"Electron, hole mobility: {mu_e/CM2:.0f}, {mu_h/CM2:.0f} cm2/Vs")
print(f"Net acceptor density: {acceptors/CM3:.2e} cm^-3")
print(f"Thickness: {thickness*1e9:.0f} nm; width: {width*1e3:.1f} mm")
print(f"Current: {current*1e6:.0f} uA; magnetic field: {field:.1f} T")
print(f"Intrinsic density: {intrinsic_density(temp,gap)/CM3:.3e} cm^-3")
print(f"Hole density p: {p/CM3:.3e} cm^-3")
print(f"Electron density n: {n/CM3:.3e} cm^-3")
print(f"Density ratio p/n: {p/n:.3f}")
print(f"Mobility ratio squared: {(mu_e/mu_h)**2:.1f}")
print(f"p mu_h^2: {p*mu_h**2/CM3/CM2**2:.3e} cm/(V^2 s^2)")
print(f"n mu_e^2: {n*mu_e**2/CM3/CM2**2:.3e} cm/(V^2 s^2)")
print(f"Sign ratio S: {S:.3f}")
print(f"Mobility ratio needed for zero R_H: {np.sqrt(p/n):.3f}")
print(f"Conductivity: {sigma/100:.4f} S/cm")
print(f"Hole share of conductivity: {100*e*p*mu_h/sigma:.1f} %")
print(f"Weak-field R_H: {R*1e6:.2f} cm^3/C")
print(f"Hall voltage, long film: {hall_voltage*1e3:.3f} mV")
print(f"J_y of holes at E_y=0: {transverse_h/1e4:.5f} A/cm2")
print(f"J_y of electrons at E_y=0: {transverse_e/1e4:.5f} A/cm2")
print(f"One-carrier apparent density: {1/(e*abs(R))/CM3:.3e} cm^-3")
print(f"One-carrier apparent mobility: {abs(R)*sigma/CM2:.2f} cm2/Vs")
for T in (300, 400, 450, 550):
    pT, nT = densities(T)
    RT = hall_formula(pT, nT, mu_h, mu_e) * 1e6
    print(f"T={T} K: p={pT/CM3:.3e}, n={nT/CM3:.3e} cm^-3, "
          f"R_H={RT:.2f} cm^3/C")
print(f"Sign-change temperature, formula: {T_cross:.2f} K")
print(f"Sign-change temperature, Fermi-Dirac: {T_numeric:.2f} K")
print(f"Semiclassical reversal field: {B_reverse:.1f} T")
landau = hbar * e * B_reverse / mass_e / (k * temp)
print(f"Electron Landau spacing/kT at reversal: {landau:.2f}")
R_field = hall_formula(p, n, mu_h, mu_e, field)
print(f"Change of R_H at 1 T: {100*(R_field/R-1):.4f} %")
print(f"Hall factor, acoustic phonons: {r_phonon:.3f}")
print(f"Hall factor, ionized impurities: {r_impurity:.3f}")
print(f"S with r_h=impurity, r_e=1: {S_scatter:.3f}")
print(f"Anisotropy factor, mass ratio 5: {anisotropy_factor(5):.3f}")
print(f"Anisotropy factor, mass ratio 0.2: {anisotropy_factor(0.2):.3f}")
print(f"S with adverse electron anisotropy: {S_aniso:.3f}")
for Eg in (0.6, 0.8):
    print(f"Gap {Eg:.1f} eV: S={sign_ratio(*densities(temp,Eg)):.3f}, "
          f"sign-change T={crossover(Eg):.1f} K")
print(f"Largest degeneracy change in n or p: {100*degeneracy_error:.3f} %")
for T in (300, 550):
    print(f"Neutral acceptors (0.1 eV deep), {T} K: at most "
          f"{100*neutral_acceptor_bound(T):.1f} %")
print(f"Relative permittivity: {permittivity/epsilon_0:.0f}; "
      f"Debye length: {debye*1e9:.1f} nm")
print(f"S with {surface_bending:.1f} eV hole accumulation, both faces: "
      f"{S_surface:.3f}")
print(f"S with scattering, anisotropy and surfaces: {S_combined:.3f}")
print(f"Pair diffusion length for {lifetime*1e9:.0f} ns: "
      f"{pair_length*1e6:.3f} um")
print(f"Edge zones/width: {200*pair_length/width:.3f} %")
print(f"Driving field: {drive/100:.2f} V/cm")
print(f"Electron drift/thermal speed: {drift_ratio:.2e}")
print(f"Broadening/kT, holes: {broad_h:.2f}; electrons: {broad_e:.2f}")
print("OK")
```

Printed output:

```
Gap: 0.70 eV; temperature: 550 K
Electron, hole mass: 0.40, 1.00 m_e
Electron, hole mobility: 80, 20 cm2/Vs
Net acceptor density: 3.00e+16 cm^-3
Thickness: 300 nm; width: 1.0 mm
Current: 10 uA; magnetic field: 1.0 T
Intrinsic density: 1.945e+16 cm^-3
Hole density p: 3.956e+16 cm^-3
Electron density n: 9.560e+15 cm^-3
Density ratio p/n: 4.138
Mobility ratio squared: 16.0
p mu_h^2: 1.582e+19 cm/(V^2 s^2)
n mu_e^2: 6.118e+19 cm/(V^2 s^2)
Sign ratio S: 3.866
Mobility ratio needed for zero R_H: 2.034
Conductivity: 0.2493 S/cm
Hole share of conductivity: 50.8 %
Weak-field R_H: -116.93 cm^3/C
Hall voltage, long film: -3.898 mV
J_y of holes at E_y=0: -0.00339 A/cm2
J_y of electrons at E_y=0: 0.01311 A/cm2
One-carrier apparent density: 5.338e+16 cm^-3
One-carrier apparent mobility: 29.15 cm2/Vs
T=300 K: p=3.000e+16, n=9.239e+09 cm^-3, R_H=208.05 cm^3/C
T=400 K: p=3.002e+16, n=1.906e+13 cm^-3, R_H=204.77 cm^3/C
T=450 K: p=3.026e+16, n=2.571e+14 cm^-3, R_H=166.72 cm^3/C
T=550 K: p=3.956e+16, n=9.560e+15 cm^-3, R_H=-116.93 cm^3/C
Sign-change temperature, formula: 499.65 K
Sign-change temperature, Fermi-Dirac: 499.65 K
Semiclassical reversal field: 243.0 T
Electron Landau spacing/kT at reversal: 1.48
Change of R_H at 1 T: -0.0026 %
Hall factor, acoustic phonons: 1.178
Hall factor, ionized impurities: 1.933
S with r_h=impurity, r_e=1: 2.000
Anisotropy factor, mass ratio 5: 0.868
Anisotropy factor, mass ratio 0.2: 0.673
S with adverse electron anisotropy: 2.604
Gap 0.6 eV: S=9.409, sign-change T=438.8 K
Gap 0.8 eV: S=0.741, sign-change T=559.4 K
Largest degeneracy change in n or p: 0.035 %
Neutral acceptors (0.1 eV deep), 300 K: at most 18.6 %
Neutral acceptors (0.1 eV deep), 550 K: at most 2.1 %
Relative permittivity: 15; Debye length: 28.3 nm
S with 0.1 eV hole accumulation, both faces: 1.822
S with scattering, anisotropy and surfaces: 0.635
Pair diffusion length for 1 ns: 0.489 um
Edge zones/width: 0.098 %
Driving field: 13.37 V/cm
Electron drift/thermal speed: 4.28e-05
Broadening/kT, holes: 1.22; electrons: 0.76
OK
```
